# Can a linear electron-spin-lattice three-temperature model oscillate?: a numerical check

```python
"""
Result under test: for C_i dT_i/dt = sum_j G_ij (T_j - T_i), with C_i > 0 and
G_ij = G_ji >= 0, three coupled temperatures relax with real rates >= 0.
Each temperature has at most one turning point after the source is off.
Order of subsystems: electrons (e), spins (s), lattice (l).
C: heat capacity per volume; G: heat exchange coefficient per volume.
circulation: nonreciprocal heat flow that still conserves energy.
Example units: meV, nm, ps, K.  Parameters are rough, round values in the
regime of a ferromagnetic nickel film.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(4)


def exchange_matrix(g_es, g_el, g_sl, circulation=0.0):
    """Matrix K in C dT/dt = -K T."""
    symmetric = np.array([[g_es + g_el, -g_es, -g_el],
                          [-g_es, g_es + g_sl, -g_sl],
                          [-g_el, -g_sl, g_el + g_sl]], dtype=float)
    loop = np.array([[0, 1, -1], [-1, 0, 1], [1, -1, 0]], dtype=float)
    return symmetric + circulation * loop


def rate_matrix(capacity, couplings, circulation=0.0):
    return -exchange_matrix(*couplings, circulation) / np.asarray(capacity)[:, None]


def polynomial_coefficients(capacity, couplings):
    ce, cs, cl = capacity
    g_es, g_el, g_sl = couplings
    a = g_es*(1/ce + 1/cs) + g_el*(1/ce + 1/cl) + g_sl*(1/cs + 1/cl)
    pair_sum = g_es*g_el + g_es*g_sl + g_el*g_sl
    b = pair_sum*(ce + cs + cl)/(ce*cs*cl)
    return a, b, pair_sum


# Symbolic test: start from energy balances, not from the numerical matrix.
ce, cs, cl = sp.symbols("ce cs cl", positive=True)
ges, gel, gsl, h, lam = sp.symbols("ges gel gsl h lam", real=True)
te, ts, tl = sp.symbols("te ts tl", real=True)
inflow = sp.Matrix([
    (ges - h)*(ts - te) + (gel + h)*(tl - te),
    (ges + h)*(te - ts) + (gsl - h)*(tl - ts),
    (gel - h)*(te - tl) + (gsl + h)*(ts - tl)])
assert sp.expand(sum(inflow)) == 0
decay_matrix = -sp.diag(1/ce, 1/cs, 1/cl)*inflow.jacobian([te, ts, tl])
determinant = (lam*sp.eye(3) - decay_matrix).det()
a_sym, b_sym, d_sym = polynomial_coefficients((ce, cs, cl), (ges, gel, gsl))
b_loop = (d_sym + h**2)*(ce + cs + cl)/(ce*cs*cl)
assert sp.simplify(determinant - lam*(lam**2 - a_sym*lam + b_loop)) == 0
dissipation = -(sp.Matrix([[te, ts, tl]])*inflow.subs(h, 0))[0]
squares = ges*(te - ts)**2 + gel*(te - tl)**2 + gsl*(ts - tl)**2
assert sp.expand(dissipation - squares) == 0

# General nonsymmetric diagonalization against the closed rates.
largest_imaginary = 0.0
number_random = 2000
for _ in range(number_random):
    capacity = 10**rng.uniform(-1, 1, 3)
    couplings = 10**rng.uniform(-1, 1, 3)*(rng.random(3) < 0.8)
    a, b, _unused = polynomial_coefficients(capacity, couplings)
    discriminant = a*a - 4*b
    assert discriminant >= -1e-12*a*a
    root = np.sqrt(max(discriminant, 0.0))
    closed = np.array([0.0, (a - root)/2, (a + root)/2])
    values = -np.linalg.eigvals(rate_matrix(capacity, couplings))
    # Square-root cancellation near equal rates limits the closed formula.
    assert np.all(np.abs(np.sort(values.real) - closed) <= 1e-7*a)
    assert np.max(np.abs(values.imag)) <= 1e-10*a
    assert np.min(values.real) >= -1e-10*a
    if a > 0:
        largest_imaginary = max(largest_imaginary, np.max(np.abs(values.imag))/a)


def propagate(matrix, start, steps=2000):
    decays = -np.linalg.eigvals(matrix).real
    slow = np.min(decays[decays > 1e-8*np.max(decays)])
    step = expm(matrix*20/slow/steps)
    path = np.empty((steps + 1, 3))
    path[0] = start
    for k in range(steps):
        path[k + 1] = step @ path[k]
    return path


def sign_changes(path, relative_floor=1e-11):
    floor = relative_floor*np.max(np.abs(path))
    counts = []
    for column in path.T:
        signs = np.sign(column[np.abs(column) > floor])
        counts.append(int(np.sum(signs[1:] != signs[:-1])))
    return counts


most_turns = most_crossings = 0
number_paths = 100
for _ in range(number_paths):
    capacity = rng.uniform(0.2, 2, 3)
    matrix = rate_matrix(capacity, rng.uniform(0.2, 2, 3))
    start = rng.normal(size=3)
    final = capacity @ start/np.sum(capacity)
    most_turns = max(most_turns, *sign_changes(propagate(matrix, matrix @ start)))
    most_crossings = max(most_crossings, *sign_changes(propagate(matrix, start - final)))
    heated_velocity = propagate(matrix, matrix @ np.array([1.0, 0, 0]))[:, 0]
    assert np.max(heated_velocity) < 1e-11*np.max(np.abs(heated_velocity))
assert most_turns == 1 and most_crossings == 1

# The same counter must see oscillation when heat flows one way round a loop.
cycle = rate_matrix((1, 1, 1), (0.5, 0.5, 0.5), 0.5)
cycle_rates = -np.linalg.eigvals(cycle)
cycle_turns = max(sign_changes(propagate(cycle, cycle @ np.array([1.0, 0, 0]))))
assert np.max(np.abs(cycle_rates.imag)) > 0.5 and cycle_turns >= 3

# Equal rates: the solution is a pure exponential, without a factor t.
start = np.array([2.0, -1.0, 0.5])
equal_solution = expm(rate_matrix((1, 1, 1), (1, 1, 1))*0.7) @ start
assert np.allclose(equal_solution, start.mean() + (start - start.mean())*np.exp(-2.1),
                   atol=1e-12)
# A disconnected lattice gives a second conserved energy and a second zero rate.
separate = np.sort(-np.linalg.eigvals(rate_matrix((2, 1.5, 22), (4, 0, 0))).real)
assert np.allclose(separate, [0, 0, 4*(1/2 + 1/1.5)], atol=1e-12)

# Worked example.
base = 300.0
capacity = np.array([2.0, 1.5, 22.0])
couplings = np.array([4.0, 5.0, 0.2])
heating = 30.0
energy = capacity[0]*heating
matrix = rate_matrix(capacity, couplings)
a, b, pair_sum = polynomial_coefficients(capacity, couplings)
root = np.sqrt(a*a - 4*b)
slow, fast = (a - root)/2, (a + root)/2
start = np.array([heating, 0.0, 0.0])
final = energy/np.sum(capacity)
velocity = matrix @ start
acceleration = matrix @ velocity
b_slow = (fast*velocity + acceleration)/(fast - slow)
b_fast = -(slow*velocity + acceleration)/(fast - slow)
amp_slow, amp_fast = -b_slow/slow, -b_fast/fast
assert amp_slow[0] > 0 and amp_fast[0] > 0
peak_time = np.log(-b_fast[1]/b_slow[1])/(fast - slow)


def closed_rise(time):
    return final + amp_slow*np.exp(-slow*time) + amp_fast*np.exp(-fast*time)


peak_rises = closed_rise(peak_time)

# Mean-field spin-1/2 heat capacity, used only relative to its value at base.
curie = 630.0
temperature_grid = np.linspace(295, 345, 201)


def spin_heat(temperature):
    reduced = temperature/curie
    m = brentq(lambda x: x - np.tanh(x/reduced), 0.1, 1.0)
    return m*m*(1 - m*m)/(reduced**2 - reduced*(1 - m*m))


def mean_field_energy(temperature):
    reduced = temperature/curie
    m = brentq(lambda x: x - np.tanh(x/reduced), 0.1, 1.0)
    return -0.5*curie*m*m


slope = (mean_field_energy(base + 0.1) - mean_field_energy(base - 0.1))/0.2
assert abs(slope/spin_heat(base) - 1) < 1e-5
spin_ratio = np.array([spin_heat(t) for t in temperature_grid])/spin_heat(base)


def simulate(electron_law=False, spin_law=False, thermalisation=0.0, loss=0.0):
    """Integrate temperature rises; return times, rises and velocities."""
    kernel = exchange_matrix(*couplings)

    def derivative(time, rise):
        heat = -kernel @ rise
        heat[2] -= loss*rise[2]
        if thermalisation > 0:
            heat[0] += energy/thermalisation*np.exp(-time/thermalisation)
        local_capacity = capacity.copy()
        if electron_law:
            local_capacity[0] *= 1 + rise[0]/base
        if spin_law:
            local_capacity[1] *= np.interp(base + rise[1], temperature_grid, spin_ratio)
        return heat/local_capacity

    first = heating
    if electron_law:
        first = np.sqrt(base**2 + 2*base*energy/capacity[0]) - base
    if thermalisation > 0:
        first = 0.0
    times = np.linspace(0, 8, 8001)
    result = solve_ivp(derivative, (0, 8), [first, 0, 0], method="LSODA",
                       t_eval=times, rtol=1e-9, atol=1e-10)
    assert result.success
    speeds = np.array([derivative(t, x) for t, x in zip(times, result.y.T)])
    return times, result.y.T, speeds


times, direct, speeds = simulate()
closed_path = np.array([closed_rise(t) for t in times])
integration_difference = np.max(np.abs(direct - closed_path))
assert integration_difference < 1e-5
assert abs(times[np.argmax(direct[:, 1])] - peak_time) < 0.0011
example_turns = sign_changes(speeds, 1e-8)
assert example_turns[0] == 0 and example_turns[1] == 1

# Circulation threshold and a negative symmetric coupling.
critical_loop = np.sqrt(a*a*np.prod(capacity)/(4*np.sum(capacity)) - pair_sum)
for factor, complex_expected in ((0.99, False), (1.01, True)):
    values = np.linalg.eigvals(rate_matrix(capacity, couplings, factor*critical_loop))
    assert (np.max(np.abs(values.imag)) > 1e-6) == complex_expected
negative_coupling = -3.0
negative_values = np.linalg.eigvals(rate_matrix(capacity, (4, 5, negative_coupling)))
assert np.max(np.abs(negative_values.imag)) < 1e-10
growth = np.max(negative_values.real)
assert growth > 0.01

# Each pair flow q obeys memory*dq/dt + q = G*(temperature difference).
incidence = np.array([[1, 1, 0], [-1, 0, 1], [0, -1, -1]], dtype=float)
critical_memory = 1/(4*fast)
for factor, complex_expected in ((0.99, False), (1.01, True)):
    memory = factor*critical_memory
    lagged = np.block([
        [np.zeros((3, 3)), -incidence/capacity[:, None]],
        [couplings[:, None]*incidence.T/memory, -np.eye(3)/memory]])
    values = np.linalg.eigvals(lagged)
    assert (np.max(np.abs(values.imag)) > 1e-6) == complex_expected

# Sizes of neglected effects.
thickness, conductance = 10.0, 0.6
thermalisation, diffusivity = 0.1, 200.0
loss = conductance/thickness
variants = {
    "electron C proportional to T": dict(electron_law=True),
    "mean-field spin C(T)": dict(spin_law=True),
    "delayed thermalisation": dict(thermalisation=thermalisation),
    "substrate loss": dict(loss=loss)}
variant_peaks = {name: np.max(simulate(**options)[1][:, 1])
                 for name, options in variants.items()}
_, all_rises, all_speeds = simulate(True, True, thermalisation, loss)
all_turns = sign_changes(all_speeds, 1e-8)
open_matrix = matrix.copy()
open_matrix[2, 2] -= loss/capacity[2]
open_values = np.linalg.eigvals(open_matrix)
assert np.max(np.abs(open_values.imag)) < 1e-10 and np.max(open_values.real) < 0
loss_time = -1/np.max(open_values.real)
assert abs(loss_time*loss/np.sum(capacity) - 1) < 0.01
levelling_time = thickness**2/(np.pi**2*diffusivity)

to_si = constants.e*1e-3*1e27
print("Random systems diagonalized:", number_random)
print(f"Largest |imaginary part|/a: {largest_imaginary:.1e}")
print("Random paths followed:", number_paths)
print("Most turning points, most final-value crossings:", most_turns, most_crossings)
print("One-way loop rates (g/C = 1):", np.round(cycle_rates, 4))
print("One-way loop turning points counted:", cycle_turns)
print(f"Base temperature, electron heating: {base:.0f} K, {heating:.0f} K")
print("C_e, C_s, C_l [meV/(nm^3 K)]:", capacity)
print("G_es, G_el, G_sl [meV/(ps nm^3 K)]:", couplings)
print("C_e, C_s, C_l [J/(m^3 K)]:", [f"{x*to_si:.3e}" for x in capacity])
print("G_es, G_el, G_sl [W/(m^3 K)]:", [f"{x*to_si*1e12:.3e}" for x in couplings])
print(f"Absorbed energy density: {energy:.1f} meV/nm^3")
print(f"a: {a:.4f} 1/ps")
print(f"D: {pair_sum:.3f} [meV/(ps nm^3 K)]^2")
print(f"b: {b:.4f} 1/ps^2")
print(f"a^2 - 4b: {a*a - 4*b:.4f} 1/ps^2")
print(f"Slow and fast rates: {slow:.4f}, {fast:.4f} 1/ps")
print(f"Slow and fast times: {1/slow:.4f}, {1/fast:.4f} ps")
print(f"Final common rise: {final:.4f} K")
print("Initial velocities e,s,l [K/ps]:", np.round(velocity, 4))
print("Initial accelerations e,s,l [K/ps^2]:", np.round(acceleration, 3))
print("Velocity amplitudes B1 e,s,l [K/ps]:", np.round(b_slow, 4))
print("Velocity amplitudes B2 e,s,l [K/ps]:", np.round(b_fast, 4))
print("Slow temperature amplitudes e,s,l [K]:", np.round(amp_slow, 4))
print("Fast temperature amplitudes e,s,l [K]:", np.round(amp_fast, 4))
print(f"Spin peak time: {peak_time:.4f} ps")
print("Rises e,s,l at spin peak [K]:", np.round(peak_rises, 4))
print("Turning points e,s,l:", example_turns)
print(f"Largest closed-form/integration difference: {integration_difference:.1e} K")
print(f"Critical circulation: {critical_loop:.4f} meV/(ps nm^3 K)")
print(f"Negative G_sl tested: {negative_coupling:.1f} meV/(ps nm^3 K)")
print(f"Growth rate with that G_sl: {growth:.4f} 1/ps")
print(f"Critical flow memory: {critical_memory:.4f} ps")
print(f"Rough Curie temperature: {curie:.0f} K")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Rough interface conductance: {conductance:.1f} meV/(ps nm^2 K)")
print(f"Rough electron thermalisation time: {thermalisation:.2f} ps")
print(f"Rough electron heat diffusivity: {diffusivity:.0f} nm^2/ps")
for name, value in variant_peaks.items():
    print(f"Spin peak rise, {name}: {value:.4f} K")
print(f"Spin peak rise, all four effects: {np.max(all_rises[:, 1]):.4f} K")
print("Turning points e,s,l, all four effects, first 8 ps:", all_turns)
print(f"Cooling time to substrate: {loss_time:.1f} ps")
print(f"Electron levelling time across film: {levelling_time:.4f} ps")
print("all tests passed")
```

Output:

```
Random systems diagonalized: 2000
Largest |imaginary part|/a: 0.0e+00
Random paths followed: 100
Most turning points, most final-value crossings: 1 1
One-way loop rates (g/C = 1): [ 1.5-0.866j  1.5+0.866j -0. -0.j   ]
One-way loop turning points counted: 4
Base temperature, electron heating: 300 K, 30 K
C_e, C_s, C_l [meV/(nm^3 K)]: [ 2.   1.5 22. ]
G_es, G_el, G_sl [meV/(ps nm^3 K)]: [4.  5.  0.2]
C_e, C_s, C_l [J/(m^3 K)]: ['3.204e+05', '2.403e+05', '3.525e+06']
G_es, G_el, G_sl [W/(m^3 K)]: ['6.409e+17', '8.011e+17', '3.204e+16']
Absorbed energy density: 60.0 meV/nm^3
a: 7.5364 1/ps
D: 21.800 [meV/(ps nm^3 K)]^2
b: 8.4227 1/ps^2
a^2 - 4b: 23.1059 1/ps^2
Slow and fast rates: 1.3648, 6.1716 1/ps
Slow and fast times: 0.7327, 0.1620 ps
Final common rise: 2.3529 K
Initial velocities e,s,l [K/ps]: [-135.       80.        6.8182]
Initial accelerations e,s,l [K/ps^2]: [ 784.545 -583.091  -31.566]
Velocity amplitudes B1 e,s,l [K/ps]: [-10.1151 -18.5906   2.1871]
Velocity amplitudes B2 e,s,l [K/ps]: [-124.8849   98.5906    4.6311]
Slow temperature amplitudes e,s,l [K]: [ 7.4117 13.6219 -1.6026]
Fast temperature amplitudes e,s,l [K]: [ 20.2354 -15.9749  -0.7504]
Spin peak time: 0.3471 ps
Rises e,s,l at spin peak [K]: [9.3444 8.9597 1.2669]
Turning points e,s,l: [0, 1, 0]
Largest closed-form/integration difference: 6.3e-09 K
Critical circulation: 3.8666 meV/(ps nm^3 K)
Negative G_sl tested: -3.0 meV/(ps nm^3 K)
Growth rate with that G_sl: 0.4720 1/ps
Critical flow memory: 0.0405 ps
Rough Curie temperature: 630 K
Film thickness: 10 nm
Rough interface conductance: 0.6 meV/(ps nm^2 K)
Rough electron thermalisation time: 0.10 ps
Rough electron heat diffusivity: 200 nm^2/ps
Spin peak rise, electron C proportional to T: 8.8821 K
Spin peak rise, mean-field spin C(T): 8.7374 K
Spin peak rise, delayed thermalisation: 8.5838 K
Spin peak rise, substrate loss: 8.9597 K
Spin peak rise, all four effects: 8.3364 K
Turning points e,s,l, all four effects, first 8 ps: [1, 1, 1]
Cooling time to substrate: 425.1 ps
Electron levelling time across film: 0.0507 ps
all tests passed
```
